# Binding energy for a one-second stay on an inert plane: verification in Python

```python
# Result under test: a molecule that desorbs at rate nu*exp(-E/(kB*T)) has
# mean residence time tau when its binding energy is E = kB*T*ln(nu*tau).
# nu: desorption prefactor (1/s); T: temperature (K); kB: Boltzmann constant;
# E: energy from well bottom to the molecule at rest far from the plane (eV).
# Further checks size anharmonicity, quantum vibration, diffusion, crowding.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

EV = const.e
KB_EV = const.k / const.e
H_EV = const.h / const.e

nu = 1.0e13
T = 473.0
tau = 1.0
kT = KB_EV * T


def required_binding(prefactor, temperature, mean_time):
    return KB_EV * temperature * np.log(prefactor * mean_time)


def desorption_rate(energy, prefactor=nu, temperature=T):
    return prefactor * np.exp(-energy / (KB_EV * temperature))


def integrate_decay(energy, end_time, prefactor=nu, temperature=T):
    """Integrate survival S and its area; return both at end_time."""
    rate = desorption_rate(energy, prefactor, temperature)
    sol = solve_ivp(lambda t, y: [-rate * y[0], y[0]], (0.0, end_time),
                    [1.0, 0.0], rtol=1e-9, atol=1e-12)
    assert sol.success
    return sol.y[0, -1], sol.y[1, -1]


def binding_by_search(prefactor, temperature):
    """Binding energy for which integrated survival at tau equals 1/e."""
    return brentq(lambda e: integrate_decay(e, tau, prefactor, temperature)[0]
                  - np.exp(-1.0), 1.1, 1.5, xtol=1e-10)


# Main result: area under the integrated survival curve is the mean time.
E = required_binding(nu, T, tau)
mean_numeric = integrate_decay(E, 40.0)[1]
left_one = integrate_decay(E, tau)[0]
half_life = tau * np.log(2.0)
assert abs(mean_numeric - tau) < 1e-6
assert abs(left_one - np.exp(-1.0)) < 1e-7
assert abs(integrate_decay(E, half_life)[0] - 0.5) < 1e-7
assert abs(E - 1.22) < 0.005
E_search = binding_by_search(nu, T)
assert abs(E_search - E) < 1e-7

# Sensitivities against differences of independently searched energies.
slope_T = KB_EV * np.log(nu * tau)
decade_shift = kT * np.log(10.0)
slope_numeric = (binding_by_search(nu, T + 5)
                 - binding_by_search(nu, T - 5)) / 10.0
assert abs(slope_numeric - slope_T) < 1e-7
assert abs(binding_by_search(10 * nu, T) - E_search - decade_shift) < 1e-7
E_low_nu = required_binding(1e12, T, tau)
E_high_nu = required_binding(1e16, T, tau)
tau_hotter = 1.0 / desorption_rate(E, temperature=T + 10.0)
time_factor = np.exp(0.1 / kT)

# Weakly bound molecule, and the temperature at which it stays for tau.
E_weak = 0.4
tau_weak = 1.0 / desorption_rate(E_weak)
T_weak = E_weak / (KB_EV * np.log(nu * tau))
assert abs(integrate_decay(E_weak, tau_weak)[0] - np.exp(-1.0)) < 1e-7
assert abs(integrate_decay(E_weak, tau, temperature=T_weak)[0]
           - np.exp(-1.0)) < 1e-7

# Survival through a purge and binding needed to keep a chosen fraction.
purge = 5.0
keep = 0.9
left_purge = integrate_decay(E, purge)[0]
assert abs(left_purge - np.exp(-purge / tau)) < 1e-7
tau_keep = purge / np.log(1.0 / keep)
E_keep = required_binding(nu, T, tau_keep)
assert abs(integrate_decay(E_keep, purge)[0] - keep) < 1e-7

# Classical escape from a Morse well, from Maxwell flux and well integral.
mass_u = 72.09
mass = mass_u * const.atomic_mass
thermal_speed = np.sqrt(const.k * T / mass)
outward_speed = thermal_speed * quad(
    lambda u: u * np.exp(-u * u / 2) / np.sqrt(2 * np.pi), 0, 12)[0]


def morse_rate(depth):
    # Inverse length chosen so that the well-bottom frequency equals nu.
    inverse_length = 2 * np.pi * nu / np.sqrt(2 * depth * EV / mass)
    integral = quad(lambda x: np.exp(-depth / kT * (1 - np.exp(-x))**2),
                    -2.0, 20.0, points=[-1.0, 0.0, 1.0], limit=400,
                    epsabs=1e-12, epsrel=1e-10)[0]
    return outward_speed * inverse_length / integral * np.exp(-depth / kT)


small = kT / E
morse_ratio = morse_rate(E) / desorption_rate(E)
# The allowed difference is the size of the next order in kB*T/E.
assert abs(1.0 / morse_ratio - (1.0 + small / 2)) < small**2
E_morse = brentq(lambda d: np.log(morse_rate(d) * tau), 1.1, 1.35)
assert E_morse < E


# Quantum vibration: explicit sum over harmonic levels in the well.
def level_sum_rate(depth, frequency):
    n = np.arange(4000)
    level_energy = H_EV * frequency * (n + 0.5)
    partition = np.sum(np.exp(-level_energy / kT)) * np.exp(depth / kT)
    return kT / H_EV / partition


quantum_ratio = H_EV * nu / kT
D_quantum = kT * np.log(kT / H_EV * 2 * np.sinh(quantum_ratio / 2) * tau)
E_ground = D_quantum - H_EV * nu / 2
assert abs(level_sum_rate(D_quantum, nu) * tau - 1.0) < 1e-8
slow = nu / 20
assert abs(level_sum_rate(E, slow) / desorption_rate(E, slow) - 1) < 1e-3

# Lattice walk with desorption: mean square distance in hop lengths squared.
hops_per_life = 5.0
p_hop = hops_per_life / (hops_per_life + 1.0)
half = 125
axis = np.arange(-half, half + 1)
r_squared = axis[:, None]**2 + axis[None, :]**2
prob = np.zeros(r_squared.shape)
prob[half, half] = 1.0
walk_sum = 0.0
for _ in range(120):
    walk_sum += (1 - p_hop) * np.sum(prob * r_squared)
    prob = p_hop / 4 * (np.roll(prob, 1, 0) + np.roll(prob, -1, 0)
                        + np.roll(prob, 1, 1) + np.roll(prob, -1, 1))
assert abs(walk_sum - hops_per_life) < 1e-5
hop_nm = 0.3
barrier_fraction = 0.3


def travel_nm(binding, life):
    hop_rate = nu * np.exp(-barrier_fraction * binding / kT)
    return hop_nm * np.sqrt(hop_rate * life)


travel_strong = travel_nm(E, tau)
travel_weak = travel_nm(E_weak, tau_weak)

# Crowding during the dose: gas flux and filling of free sites.
pressure_torr = 0.1
pressure = pressure_torr * const.torr
flux = pressure / np.sqrt(2 * np.pi * mass * const.k * T)
flux_numeric = pressure / (const.k * T) * outward_speed
assert abs(flux_numeric / flux - 1.0) < 1e-8
flux_cm2 = flux * 1e-4
sites_cm2 = 5e14


def coverage(life):
    ratio = flux_cm2 * life / sites_cm2
    return ratio / (1.0 + ratio)


def coverage_numeric(life):
    arrival = flux_cm2 / sites_cm2
    total = arrival + 1.0 / life
    sol = solve_ivp(lambda s, y: (arrival * (1 - y) - y / life) / total,
                    (0.0, 40.0), [0.0], rtol=1e-9, atol=1e-13)
    assert sol.success
    return sol.y[0, -1]


for life in (tau, tau_weak):
    assert abs(coverage_numeric(life) / coverage(life) - 1.0) < 1e-5
neighbour = 0.05
neighbour_factor = desorption_rate(E) / desorption_rate(E + neighbour)

print(f"Prefactor: {nu:.1e} 1/s")
print(f"Temperature: {T:.0f} K")
print(f"Target mean residence time: {tau:.1f} s")
print(f"Boltzmann constant: {KB_EV:.6e} eV/K")
print(f"Thermal energy kB*T: {kT:.6f} eV")
print(f"ln(nu*tau): {np.log(nu * tau):.4f} (no unit)")
print(f"Required binding energy: {E:.4f} eV")
print(f"Same, per mole: {E * EV * const.N_A / 1000:.1f} kJ/mol")
print(f"Binding energy by root search: {E_search:.4f} eV")
print(f"Mean time from integrated decay: {mean_numeric:.6f} s")
print(f"Fraction left after 1 s: {left_one:.4f} (no unit)")
print(f"Half-life: {half_life:.4f} s")
print(f"dE/dT at fixed time: {slope_T * 1000:.3f} meV/K")
print(f"Shift of E per decade of nu: {decade_shift:.4f} eV")
print(f"E for nu = 1e12 1/s: {E_low_nu:.3f} eV")
print(f"E for nu = 1e16 1/s: {E_high_nu:.3f} eV")
print(f"Mean time if 10 K hotter: {tau_hotter:.3f} s")
print(f"Time factor for 0.1 eV more binding: {time_factor:.2f} (no unit)")
print(f"Weak binding, assumed: {E_weak:.2f} eV")
print(f"Weak-binding mean time: {tau_weak * 1e9:.2f} ns")
print(f"Temperature for 1 s at weak binding: {T_weak:.1f} K")
print(f"Purge time: {purge:.1f} s")
print(f"Fraction left after purge: {left_purge:.5f} (no unit)")
print(f"Fraction to keep: {keep:.2f} (no unit)")
print(f"Mean time needed to keep it: {tau_keep:.2f} s")
print(f"Binding needed to keep it: {E_keep:.3f} eV")
print(f"kB*T/E: {small:.5f} (no unit)")
print(f"Morse rate / simple rate: {morse_ratio:.5f} (no unit)")
print(f"Morse shift of required E: {(E_morse - E) * 1000:.2f} meV")
print(f"h*nu/(kB*T): {quantum_ratio:.4f} (no unit)")
print(f"Quantum shift, from well bottom: {(D_quantum - E) * 1000:.2f} meV")
print(f"Zero-point energy h*nu/2: {H_EV * nu / 2 * 1000:.2f} meV")
print(f"Quantum E from lowest level: {E_ground:.4f} eV")
print(f"Hop length, assumed: {hop_nm:.1f} nm")
print(f"Diffusion barrier / binding: {barrier_fraction:.1f} (no unit)")
print(f"Diffusion barrier, strong case: {barrier_fraction * E:.3f} eV")
print(f"Rms travel, strong case: {travel_strong:.0f} nm")
print(f"Diffusion barrier, weak case: {barrier_fraction * E_weak:.3f} eV")
print(f"Rms travel, weak case: {travel_weak:.2f} nm")
print(f"Precursor molecular mass: {mass_u:.2f} u")
print(f"Precursor pressure: {pressure_torr:.1f} Torr")
print(f"Impingement flux: {flux_cm2:.3e} 1/(cm2 s)")
print(f"Site density, assumed: {sites_cm2:.1e} 1/cm2")
print(f"F*tau/n0, strong case: {flux_cm2 * tau / sites_cm2:.3e} (no unit)")
print(f"Coverage, strong case: {coverage(tau):.6f} (no unit)")
print(f"Coverage, weak case: {coverage(tau_weak):.3e} (no unit)")
print(f"Neighbour attraction, assumed: {neighbour:.2f} eV")
print(f"Time factor from neighbours: {neighbour_factor:.2f} (no unit)")
print("no test failed")
```

Printed output:

```
Prefactor: 1.0e+13 1/s
Temperature: 473 K
Target mean residence time: 1.0 s
Boltzmann constant: 8.617333e-05 eV/K
Thermal energy kB*T: 0.040760 eV
ln(nu*tau): 29.9336 (no unit)
Required binding energy: 1.2201 eV
Same, per mole: 117.7 kJ/mol
Binding energy by root search: 1.2201 eV
Mean time from integrated decay: 1.000000 s
Fraction left after 1 s: 0.3679 (no unit)
Half-life: 0.6931 s
dE/dT at fixed time: 2.579 meV/K
Shift of E per decade of nu: 0.0939 eV
E for nu = 1e12 1/s: 1.126 eV
E for nu = 1e16 1/s: 1.502 eV
Mean time if 10 K hotter: 0.538 s
Time factor for 0.1 eV more binding: 11.63 (no unit)
Weak binding, assumed: 0.40 eV
Weak-binding mean time: 1.83 ns
Temperature for 1 s at weak binding: 155.1 K
Purge time: 5.0 s
Fraction left after purge: 0.00674 (no unit)
Fraction to keep: 0.90 (no unit)
Mean time needed to keep it: 47.46 s
Binding needed to keep it: 1.377 eV
kB*T/E: 0.03341 (no unit)
Morse rate / simple rate: 0.98268 (no unit)
Morse shift of required E: -0.71 meV
h*nu/(kB*T): 1.0146 (no unit)
Quantum shift, from well bottom: 1.73 meV
Zero-point energy h*nu/2: 20.68 meV
Quantum E from lowest level: 1.2011 eV
Hop length, assumed: 0.3 nm
Diffusion barrier / binding: 0.3 (no unit)
Diffusion barrier, strong case: 0.366 eV
Rms travel, strong case: 10644 nm
Diffusion barrier, weak case: 0.120 eV
Rms travel, weak case: 9.31 nm
Precursor molecular mass: 72.09 u
Precursor pressure: 0.1 Torr
Impingement flux: 1.902e+19 1/(cm2 s)
Site density, assumed: 5.0e+14 1/cm2
F*tau/n0, strong case: 3.805e+04 (no unit)
Coverage, strong case: 0.999974 (no unit)
Coverage, weak case: 6.954e-05 (no unit)
Neighbour attraction, assumed: 0.05 eV
Time factor from neighbours: 3.41 (no unit)
no test failed
```
